# L-valley and Gamma-valley electrons in nondegenerate GaAs at 300 K

**Problem.** The conduction band of GaAs has its lowest minimum at the zone centre Γ and a set of higher minima at the L points. The density-of-states masses are $m_\Gamma = 0.067\,m_0$ and $m_L = 0.56\,m_0$, where $m_0$ is the free-electron mass, and the L minima lie $\Delta = E_L - E_\Gamma = 0.29$ eV above the Γ minimum. The material is nondegenerate and in thermal equilibrium at $T = 300$ K. What is the ratio $r = n_L/n_\Gamma$ of the electron density in all L valleys together to that in the Γ valley?

## A tempting solution

A parabolic valley of mass $m$ with its edge at $E_c$ holds, in the nondegenerate case, the density

$$n = 2\left(\frac{m k_B T}{2\pi\hbar^2}\right)^{3/2} e^{-(E_c-E_F)/k_BT},$$

where $E_F$ is the Fermi level. There is one Γ valley and there are four L valleys, so it seems natural to write

$$r \overset{?}{=} 4\left(\frac{m_L}{m_\Gamma}\right)^{3/2} e^{-\Delta/k_BT}.$$

With the given data the mass factor is 24.16 and the exponential is $1.343\times10^{-5}$, which gives $r \approx 1.3\times10^{-3}$.

The formula for $n$ is sound, and there are indeed four L valleys. The fault lies in the factor 4 in front of this particular mass. To see it, one has to ask what the number $0.56\,m_0$ describes.

## Where the fault lies

An L valley is not a sphere in $k$ space. Its constant-energy surfaces are ellipsoids with a heavy mass $m_l$ along the valley axis and a light mass $m_t$ in the two directions across it. Rough values for GaAs are $m_l = 1.9\,m_0$ and $m_t = 0.075\,m_0$. As shown below, one such ellipsoid has as many states as a spherical valley of mass

$$m_1 = (m_l m_t^2)^{1/3} = (1.9\times0.075^2)^{1/3}\,m_0 \approx 0.22\,m_0 .$$

This is far below $0.56\,m_0$. If instead a single mass is to account for the states of all four valleys, it must satisfy $m_L^{3/2} = 4\,m_1^{3/2}$, so that

$$m_L = 4^{2/3} m_1 \approx 0.555\,m_0 .$$

That is the given mass, to the accuracy of the rough $m_l$ and $m_t$. The value $0.56\,m_0$ therefore already contains the four valleys, and the tempting solution counts them twice. Its result is too large by a factor of 4.

The term "density-of-states mass" does not settle the matter by itself, since it can be used for one valley or for the whole set. The comparison with $m_l$ and $m_t$ does settle it.

## The right solution

**Counting the valleys.** The L points are the centres of the hexagonal faces of the Brillouin zone. With $a$ the cubic lattice constant, they lie at

$$\mathbf{k}_L = \frac{2\pi}{a}\left(\pm\tfrac12,\pm\tfrac12,\pm\tfrac12\right),$$

which makes eight points. Two wave vectors that differ by a reciprocal lattice vector label the same state. For the face-centred cubic lattice of GaAs these vectors are $(2\pi/a)(h,k,l)$ with integers that are either all even or all odd.

Opposite L points differ by $(\pm1,\pm1,\pm1)$, which is all odd, so they are the same point. Two L points that differ in one or two signs have a difference that contains both zeros and ones. This mixes even and odd, so they are distinct. The eight points thus form four pairs. Half of an ellipsoid lies inside the zone at each of two opposite faces, and the two halves make one full ellipsoid. There are four full L valleys.

**States in one ellipsoid.** Let $\mathbf k$ be measured from the valley minimum, with $k_l$ along the valley axis and $k_{t1}$, $k_{t2}$ across it. In the parabolic approximation the energy above the edge is

$$\varepsilon = \frac{\hbar^2}{2}\left(\frac{k_l^2}{m_l}+\frac{k_{t1}^2+k_{t2}^2}{m_t}\right).$$

Now stretch each axis by defining $q_i = \hbar k_i/\sqrt{2m_i}$, where $m_i$ is the mass for that direction. Then $\varepsilon = q_l^2+q_{t1}^2+q_{t2}^2$, and the surface of energy $\varepsilon$ becomes a sphere of radius $\sqrt\varepsilon$. Since $k_i = \sqrt{2m_i}\,q_i/\hbar$, volumes are related by

$$d^3k = \frac{2^{3/2}}{\hbar^3}\,(m_l m_t^2)^{1/2}\,d^3q .$$

Per unit volume of crystal there are $2/(2\pi)^3 = 1/(4\pi^3)$ states per unit volume of $k$ space, the 2 being for spin. The number of states with energy below $\varepsilon$ is therefore

$$N_1(\varepsilon) = \frac{1}{4\pi^3}\cdot\frac{2^{3/2}}{\hbar^3}(m_lm_t^2)^{1/2}\cdot\frac{4\pi}{3}\,\varepsilon^{3/2}
= \frac{1}{3\pi^2}\left(\frac{2m_1\varepsilon}{\hbar^2}\right)^{3/2},$$

with $m_1^{3/2} = (m_lm_t^2)^{1/2}$, which is the $m_1$ used above. The direction of the axis has dropped out, because a rotation does not change a volume. A direct count of $k$ points inside an ellipsoid along [111], with the rough masses and $\varepsilon = 1.5\,k_BT$, agrees with this formula to well within 1 %.

**All L valleys together.** The four valleys have the same edge energy and the same masses, so their state counts add:

$$4N_1(\varepsilon) = \frac{1}{3\pi^2}\left(\frac{2\varepsilon}{\hbar^2}\right)^{3/2} 4\,m_1^{3/2} = \frac{1}{3\pi^2}\left(\frac{2m_L\varepsilon}{\hbar^2}\right)^{3/2}.$$

The Γ valley is a sphere with the single mass $m_\Gamma$. For either set, with its own mass $m$, the density of states follows by differentiation:

$$g(\varepsilon) = \frac{dN}{d\varepsilon} = \frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\sqrt{\varepsilon}.$$

**Filling the states.** In equilibrium all valleys share one temperature and one Fermi level. A state at energy $E = E_c+\varepsilon$ is occupied with probability

$$f = \frac{1}{1+e^{(E-E_F)/k_BT}} \approx e^{-(E-E_F)/k_BT}.$$

The approximation is the meaning of "nondegenerate". It requires the band edge to lie several $k_BT$ above $E_F$, so that the exponential in the denominator is much larger than 1. If this holds for Γ, it holds even better for L, which lies higher.

With $x = \varepsilon/k_BT$ the density becomes

$$n = \int_0^\infty g f\,d\varepsilon = \frac{1}{2\pi^2}\left(\frac{2mk_BT}{\hbar^2}\right)^{3/2} e^{-(E_c-E_F)/k_BT}\int_0^\infty \sqrt{x}\,e^{-x}\,dx .$$

The upper limit may be set to infinity because the exponential removes all states more than some tens of $k_BT$ above the edge. The substitution $x=t^2$ and one integration by parts give

$$\int_0^\infty\sqrt x\,e^{-x}dx = \int_0^\infty 2t^2e^{-t^2}dt = \int_0^\infty e^{-t^2}dt = \frac{\sqrt\pi}{2}.$$

The prefactor is then $\frac{1}{4\pi^{3/2}}(2mk_BT/\hbar^2)^{3/2}$. Writing $2mk_BT/\hbar^2 = 4\pi\, mk_BT/(2\pi\hbar^2)$ and using $(4\pi)^{3/2} = 8\pi^{3/2}$ turns this into

$$n = N_c\,e^{-(E_c-E_F)/k_BT},\qquad N_c = 2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.$$

The quantity $N_c$ is called the effective density of states. It replaces the whole band by a single level at the edge.

**The ratio.** Dividing the L density by the Γ density cancels $E_F$, $\hbar$ and the temperature factor $T^{3/2}$:

$$\boxed{\,r = \frac{n_L}{n_\Gamma} = \left(\frac{m_L}{m_\Gamma}\right)^{3/2} e^{-\Delta/k_BT}\,}$$

Since $E_F$ is gone, the ratio does not depend on the doping as long as the material stays nondegenerate.

## Numbers

The thermal energy is

$$k_BT = 1.380649\times10^{-23}\ \mathrm{J/K}\times300\ \mathrm K = 4.142\times10^{-21}\ \mathrm J ,$$

and division by $1.602177\times10^{-19}$ J/eV gives 0.025852 eV. The two factors are

$$\left(\frac{0.56}{0.067}\right)^{3/2} = 8.358^{3/2} = 24.16,\qquad e^{-0.29/0.025852} = e^{-11.218} = 1.343\times10^{-5},$$

and their product is

$$r = 24.16\times1.343\times10^{-5} \approx 3.2\times10^{-4}.$$

There is about one L electron for every 3000 Γ electrons. The fraction of all electrons that sit in L valleys is $n_L/(n_L+n_\Gamma) = r/(1+r)$, or 0.032 %.

The same answer follows from the one-valley mass, and here the factor 4 does belong. With $m_1 = 0.2203\,m_0$ the mass factor per valley is $(0.2203/0.067)^{3/2}\approx 5.96$, and

$$r \approx 4\times5.96\times1.343\times10^{-5} \approx 3.2\times10^{-4}.$$

A direct sum of Boltzmann factors over $k$ space, with four tilted ellipsoids of the rough masses and one Γ sphere, gives $3.203\times10^{-4}$. The formula with the same masses gives the same value. The small difference from the $3.246\times10^{-4}$ obtained with the stated mass comes from using $0.555\,m_0$ in place of $0.56\,m_0$.

**Reading the two factors.** The effective density of states of the L valleys together is 24 times that of Γ. A factor 4 of this comes from their number and a factor of about 6 from the larger mass of each. This advantage is overwhelmed by the cost of 11.2 thermal energies for each electron that is placed there. If the all-valley mass $m_L$ were equal to $m_\Gamma$, the ratio would be the Boltzmann factor alone. With $\Delta$ held fixed, cooling lowers $r$ whatever the masses, as long as the material stays nondegenerate.

**A channel layer.** Take an n-type GaAs layer with $10^{16}$ electrons per cm³, a rough value for light doping. The L valleys hold

$$n_L = 3.245\times10^{-4}\times10^{16}\ \mathrm{cm^{-3}} \approx 3.2\times10^{12}\ \mathrm{cm^{-3}} .$$

In an unstrained crystal without a field the four valleys are equivalent, so each has a quarter of this, about $8\times10^{11}$ cm⁻³.

## How far the number can be trusted

**The valley separation.** Because $\Delta$ stands in an exponent, a change of $\delta$ in it multiplies $r$ by $e^{-\delta/k_BT}$. With the masses and temperature held fixed, a separation of 0.30 eV gives $r = 2.2\times10^{-4}$, and 0.28 eV gives $4.8\times10^{-4}$. An uncertainty of only 0.01 eV thus moves the result by about a third downwards or a half upwards. With such an uncertainty only the size of $r$, a few times $10^{-4}$, is firm, and the further figures serve to check the arithmetic.

**Temperature.** With $\Delta$ and the masses held fixed,

$$\frac{d\ln r}{dT} = \frac{\Delta}{k_BT^2} = \frac{1}{T}\,\frac{\Delta}{k_BT},$$

which at 300 K is $11.2/300$ per kelvin, or nearly 4 % per kelvin. At 400 K the formula gives $r = 5.4\times10^{-3}$, about 17 times the value at 300 K. In a real crystal $\Delta$ also shifts with temperature, and the value for the temperature of use should be inserted.

**Degeneracy.** At higher doping the Γ states near the edge begin to fill, and the Boltzmann form of $f$ overestimates their occupation. Put $z = e^{(E_F-E_\Gamma)/k_BT}$. For $z<1$ the Fermi function in the Γ valley can be expanded as

$$f = \frac{ze^{-x}}{1+ze^{-x}} = ze^{-x}-z^2e^{-2x}+\dots$$

The second term needs $\int_0^\infty\sqrt x\,e^{-2x}dx = 2^{-3/2}\sqrt\pi/2$, so that

$$u \equiv \frac{n_\Gamma}{N_{c\Gamma}} = z-\frac{z^2}{\sqrt8}+\dots,\qquad\text{hence}\qquad z = u+\frac{u^2}{\sqrt8}+\dots$$

The L valleys remain nondegenerate, with $n_L = N_{cL}\,z\,e^{-\Delta/k_BT}$. The ratio is therefore multiplied by

$$\frac zu = 1+\frac{u}{\sqrt8}+\dots = 1+\frac{n_\Gamma}{\sqrt8\,N_{c\Gamma}}+\dots$$

Exclusion makes the Γ valley hold fewer electrons at a given Fermi level, so at a given density the Fermi level must lie higher, and this favours L. With $N_{c\Gamma} = 4.35\times10^{17}$ cm⁻³ and $n = 10^{16}$ cm⁻³ the correction is $+0.81$ %, and full Fermi-Dirac integrals give $+0.82$ %. At $10^{17}$ cm⁻³ the Fermi level is only $1.4\,k_BT$ below the Γ edge, and the full integrals give $+8.4$ %. The simple formula is then still usable, but the word "nondegenerate" is wearing thin.

**Nonparabolicity.** Away from its minimum a valley rises more slowly than a parabola. A common model is $\varepsilon(1+\alpha\varepsilon) = \hbar^2k^2/2m$, with the ellipsoidal form on the right for L. The number of states below $\varepsilon$ is then proportional to $[\varepsilon(1+\alpha\varepsilon)]^{3/2}$, and its derivative gives

$$g \propto \sqrt{\varepsilon(1+\alpha\varepsilon)}\,(1+2\alpha\varepsilon) \approx \sqrt\varepsilon\left(1+\tfrac52\alpha\varepsilon\right)$$

to first order in $\alpha\varepsilon$. With the weight $\sqrt x\,e^{-x}$ the mean of $x=\varepsilon/k_BT$ is $3/2$, by one more integration by parts. The density in the valley is thus raised by the factor $1+\frac{15}{4}\alpha k_BT$.

For Γ a rough value is $\alpha = 0.6$ eV⁻¹, which gives $1+3.75\times0.6\times0.02585 \approx 1.06$. The added Γ states lower $r$ by 5.5 % to this order, and by 5.6 % when the full $g$ is integrated. With a rough $\alpha = 0.5$ eV⁻¹ for L as well, the two corrections nearly cancel and $r$ falls by only 0.9 %. These figures apply if the given masses are those at the band edges. If a quoted mass has already been adjusted to reproduce the density at 300 K, the correction is inside it and must not be applied again.

**The X valleys.** A third set of minima lies still higher, near the X points. With a rough separation of 0.48 eV from Γ and a rough density-of-states mass of $0.85\,m_0$ for the whole set, the same formula gives $n_X/n_\Gamma \approx 4\times10^{-7}$. This is about a thousandth of the L population and can be ignored here.

## Beside a real device

The masses and the separation in the problem are common textbook values for GaAs. The Γ mass of $0.067\,m_0$ is strictly a low-temperature value. Near 300 K it is closer to $0.063\,m_0$, which by itself would raise $r$ by about 10 %. The L mass of $0.56\,m_0$ is a low-temperature value as well and also falls on warming, by a few per cent, which offsets part of this rise. The net change is smaller than the effect of a 0.01 eV change in $\Delta$. The doping of $10^{16}$ cm⁻³ lies in the range used for lightly doped layers. In a working device the assumption of equilibrium can fail. A high field in the channel heats the electrons above the lattice temperature, and electrons then transfer to the L valleys.

The size of the effect can be illustrated by putting an electron temperature of 600 K into the formula, with $\Delta$ and the masses kept as before. The result is $r \approx 0.09$, more than 250 times the equilibrium value. This is not a prediction for a given field. It supposes that the electrons in all valleys share one Maxwellian distribution at one temperature, whereas in a field the valleys can have different temperatures, and scattering between them sets their populations. The illustration does show that an L population that is negligible at rest need not remain so in a channel under high field.

The main values quoted here, with the inputs behind them, are listed in the numerical output below.

## Calculated quantities

```
Temperature: 300 K
Gamma density-of-states mass: 0.067 m0
L density-of-states mass, all valleys: 0.56 m0
L-Gamma separation: 0.29 eV
Boltzmann constant: 1.380649e-23 J/K
Elementary charge: 1.602177e-19 C
Distinct L valleys found: 4
Rough longitudinal L mass: 1.9 m0
Rough transverse L mass: 0.075 m0
Mass of one L valley from these: 0.2203 m0
Mass of all L valleys from these: 0.555 m0
State count in ellipsoid, deviation: 0.025 %
Ratio from k-space sum, rough tensor: 0.0003203
Ratio from formula, rough tensor: 0.0003203
Thermal energy kT: 4.1419e-21 J
Thermal energy kT (converted): 0.025852 eV
Separation / kT: 11.218
Mass ratio m_L/m_G: 8.358
Mass factor (m_L/m_G)^(3/2): 24.16
Boltzmann factor: 1.343e-05
RATIO n_L/n_G: 0.0003246
Gamma electrons per L electron: 3080
Fraction of all electrons in L: 0.0325 %
Effective density of states, Gamma: 4.352e+17 cm^-3
Effective density of states, L: 1.052e+19 cm^-3
Example electron density: 1e+16 cm^-3
L electron density, all valleys: 3.25e+12 cm^-3
L electron density, each valley: 8.11e+11 cm^-3
Wrong ratio, valleys counted twice: 0.0013
Separation shift tried: 0.01 eV
Ratio, separation raised by shift: 0.00022
Ratio, separation lowered by shift: 0.000478
(E_F - E_Gamma)/kT at 1e16 cm^-3: -3.77
Degeneracy change at 1e16 cm^-3: 0.82 %
First-order estimate of it: 0.81 %
(E_F - E_Gamma)/kT at 1e17 cm^-3: -1.39
Degeneracy change at 1e17 cm^-3: 8.4 %
Rough nonparabolicity, Gamma: 0.6 1/eV
Rough nonparabolicity, L: 0.5 1/eV
Ratio change, Gamma nonparabolic: -5.6 %
Ratio change, both nonparabolic: -0.94 %
Rough X density-of-states mass: 0.85 m0
Rough X-Gamma separation: 0.48 eV
Ratio n_X/n_G: 3.9e-07
Ratio at 400 K, same separation: 0.00536
Ratio for electrons heated to 600 K: 0.0886
```
